# Maxwell's Diffusion Coefficient for an Amorphous Barrier with Impermeable Nanocrystals: test program

```python
"""Maxwell's diffusion coefficient for impermeable spheres in a matrix.

Result under test: D_e/D = 2(1-f)/(2+f), where D is the matrix diffusion
coefficient, f the crystal volume fraction, and D_e the mean steady flux
divided by minus the macroscopic gradient of the MATRIX concentration.
Since crystals store no solute, transients obey D_t = D_e/(1-f).
Lengths are in nm in the radial and cell solvers and in voxels in the
finite-volume film solver. The matrix has D = 1 in all three.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge, zero_Celsius
from scipy.integrate import solve_ivp
from scipy.special import lpmv
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def maxwell(f):
    return 2 * (1 - f) / (2 + f)


def maxwell_permeable(f, ratio):
    beta = (ratio - 1) / (ratio + 2)
    return (1 + 2 * f * beta) / (1 - f * beta)


def radial_dipole(core, outer, layer_d):
    """Integrate the l=1 radial equation from an impermeable core through a
    layer; return B/A of the outside field (A r + B/r^2) cos(theta)."""
    def rhs(r, y):
        return [y[1] / (layer_d * r**2), 2 * layer_d * y[0]]
    sol = solve_ivp(rhs, (core, outer), [core, 0.0], method="DOP853",
                    rtol=1e-10, atol=1e-14)
    u, w = sol.y[:, -1]
    b_scaled = (u / outer - w / outer**2) / 3
    return b_scaled * outer**3 / (u / outer - b_scaled)


def cell_factor(f, height=None, ratio=0.0, radius=1.0, lmax=17):
    """D_e/D along z for one sphere in a square cell with fixed concentration
    on the z faces and no flux through the side faces. Each basis function
    obeys Laplace's equation and the sphere conditions; the outer faces are
    met by least squares."""
    volume = 4 * np.pi * radius**3 / (3 * f)
    height = volume**(1 / 3) if height is None else height
    width = np.sqrt(volume / height)
    modes = [(l, m) for l in range(1, lmax + 1, 2)
             for m in range(0, l + 1, 4)]

    def basis(x, y, z):
        r = np.sqrt(x**2 + y**2 + z**2)
        phi = np.arctan2(y, x)
        cols = []
        for l, m in modes:
            image = l * (1 - ratio) / (l * ratio + l + 1)
            radial = r**l + image * radius**(2 * l + 1) / r**(l + 1)
            cols.append(radial * lpmv(m, l, z / r) * np.cos(m * phi))
        return np.array(cols).T

    t, w = np.polynomial.legendre.leggauss(16)
    t, w = (t + 1) / 2, w / 2
    u, v = [g.ravel() for g in np.meshgrid(t, t)]
    weight = np.outer(w, w).ravel()
    half_w, half_h, step = width / 2, height / 2, 1e-5
    one = np.ones_like(u)
    xt, yt = u * half_w, v * half_w
    top = basis(xt, yt, half_h * one)
    top_dz = (basis(xt, yt, (half_h + step) * one)
              - basis(xt, yt, (half_h - step) * one)) / (2 * step)
    ys, zs = u * half_w, v * half_h
    side_dx = (basis((half_w + step) * one, ys, zs)
               - basis((half_w - step) * one, ys, zs)) / (2 * step)
    root = np.sqrt(weight)[:, None]
    matrix = np.vstack([root * top / half_h, root * side_dx])
    target = np.concatenate([root[:, 0], np.zeros(len(u))])
    scale = np.linalg.norm(matrix, axis=0)
    coef = np.linalg.lstsq(matrix / scale, target, rcond=None)[0] / scale
    return weight @ (top_dz @ coef)


def lag_over_prediction(layers, n, radius):
    """Finite-volume film with voxel obstacles. The exact time lag of the
    discrete film is divided by L^2 (1-f)/(6 D_e), with f and D_e taken
    from the same voxel film. Also returns the voxel fraction f."""
    nz = 2 * n * layers
    x = np.arange(n) + 0.5
    z = (np.arange(nz) + 0.5) % (2 * n) - n
    X, Y, Z = np.meshgrid(x, x, z, indexing="ij")
    free = X**2 + Y**2 + Z**2 > radius**2
    index = -np.ones(free.shape, dtype=int)
    size = int(free.sum())
    index[free] = np.arange(size)
    diagonal = np.zeros(size)
    rows, cols = [], []
    for axis in range(3):
        count = free.shape[axis]
        low = np.take(index, np.arange(count - 1), axis=axis).ravel()
        high = np.take(index, np.arange(1, count), axis=axis).ravel()
        both = (low >= 0) & (high >= 0)
        rows += [low[both], high[both]]
        cols += [high[both], low[both]]
    rows, cols = np.concatenate(rows), np.concatenate(cols)
    np.add.at(diagonal, rows, 1.0)
    source, sink = np.zeros(size), np.zeros(size)
    first, last = index[:, :, 0].ravel(), index[:, :, -1].ravel()
    assert first.min() >= 0 and last.min() >= 0
    source[first] = 2.0
    sink[last] = 2.0
    diagonal += source + sink
    every = np.arange(size)
    operator = coo_matrix(
        (np.concatenate([-np.ones(len(rows)), diagonal]),
         (np.concatenate([rows, every]), np.concatenate([cols, every]))),
        shape=(size, size)).tocsc()
    solver = splu(operator)
    steady = solver.solve(source)
    flow = sink @ steady
    lag = sink @ solver.solve(steady) / flow
    fraction = 1 - size / free.size
    d_eff = flow * nz / n**2
    return lag / (nz**2 * (1 - fraction) / (6 * d_eff)), fraction


# ---- single sphere and equivalent ball, from the radial equation ----
bare_dipole = radial_dipole(1.0, 2.0, 1.0)
assert abs(bare_dipole - 0.5) < 1e-7
for f in (0.05, 0.1, 0.3):
    # a vanishing core makes the layer a uniform ball of unit radius
    assert abs(radial_dipole(0.01, 1.0, maxwell(f)) - f / 2) < 1e-5

# ---- full field of a cubic array against the formula ----
slope = (1 - cell_factor(0.001)) / 0.001
assert abs(slope - 1.5) < 0.01
cubic = {f: cell_factor(f) for f in (0.02, 0.05, 0.10, 0.30)}
for f in (0.02, 0.05, 0.10):
    # higher multipoles of the array enter below this size
    assert abs(cubic[f] - maxwell(f)) < 3e-4
assert abs(cubic[0.30] - maxwell(0.30)) < 0.01

# ---- storage only in the matrix: time lag of a many-layer film ----
lag_ratio_many, voxel_fraction = lag_over_prediction(8, 8, 6.7)
assert voxel_fraction > 0.2
assert abs(lag_ratio_many - 1) < 0.015   # finite number of layers

# ---- worked example: rough values, not those of a particular material ----
D = 1e-16            # cm^2/s
thickness = 10.0     # nm
c_inlet = 1e20       # cm^-3, in the matrix
radius = 1.0         # nm
f = 0.10
temperature = 600 + zero_Celsius
activation = 2.0     # eV
factor = maxwell(f)
transient = factor / (1 - f)
L_cm = thickness * 1e-7
spacing = (4 * np.pi * radius**3 / (3 * f))**(1 / 3)
flux_clean = D * c_inlet / L_cm
lag_clean = L_cm**2 / (6 * D)

# ---- neglected effects, same crystal size and volume fraction ----
# The layered films are 10 nm thick; the film for the time lag consists of
# three cubic cells and is about 10.4 nm thick.
layered = {}
for layers in (2, 3, 4):
    coarse = cell_factor(f, height=thickness / layers, lmax=17)
    layered[layers] = cell_factor(f, height=thickness / layers, lmax=21)
    assert abs(coarse - layered[layers]) < 1e-3
lag_ratio_three, fraction_three = lag_over_prediction(
    3, 12, 24 * radius / spacing)

leak_ratio = 0.1
leaky = maxwell_permeable(f, leak_ratio)
assert abs(leaky - cell_factor(f, ratio=leak_ratio)) < 3e-4

shell = 0.3          # nm
outer = radius + shell
q = (radius / outer)**3
break_even = (2 + q) / (2 * (1 - q))
assert abs(radial_dipole(radius, outer, break_even)) < 1e-7
fast = 10.0          # interface D_i / D
coated_ratio = fast * maxwell(q)
expected = -outer**3 * (coated_ratio - 1) / (coated_ratio + 2)
assert abs(radial_dipole(radius, outer, fast) - expected) < 1e-6
coated_fraction = f / q
coated = maxwell_permeable(coated_fraction, coated_ratio)
coated_cell = cell_factor(coated_fraction, ratio=coated_ratio, radius=outer)
assert abs(coated - coated_cell) < 5e-3

kT = boltzmann * temperature / charge
energy_shift = kT * np.log(1 / factor)
cooler = 1 / (1 / temperature
              + boltzmann / charge * np.log(1 / factor) / activation)

print("TESTS")
print(f"bare sphere dipole / a^3 (radial equation): {bare_dipole:.6f}")
print(f"dilute slope (1 - D_e/D)/f at f = 0.001: {slope:.4f}")
for frac, value in cubic.items():
    print(f"f = {frac:.2f}: D_e/D cubic array {value:.5f}, "
          f"formula {maxwell(frac):.5f}")
print(f"8-layer film, voxel f = {voxel_fraction:.3f}: "
      f"lag / predicted lag = {lag_ratio_many:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"matrix D: {D:.1e} cm^2/s")
print(f"film thickness: {thickness:.1f} nm")
print(f"matrix concentration at inlet: {c_inlet:.1e} cm^-3")
print(f"crystal diameter: {2 * radius:.1f} nm")
print(f"crystal volume fraction f: {f:.2f}")
print(f"anneal temperature: {temperature:.2f} K")
print("EXAMPLE RESULTS")
print(f"cubic-cell crystal spacing: {spacing:.2f} nm")
print(f"flux factor D_e/D: {factor:.4f}")
print(f"transient factor D_t/D: {transient:.4f}")
print(f"D_e: {factor * D:.3e} cm^2/s")
print(f"D_t: {transient * D:.3e} cm^2/s")
print(f"steady flux, no crystals: {flux_clean:.3e} cm^-2 s^-1")
print(f"steady flux, with crystals: {factor * flux_clean:.3e} cm^-2 s^-1")
print(f"time lag, no crystals: {lag_clean:.0f} s")
print(f"time lag, with crystals: {lag_clean / transient:.0f} s")
print(f"wrong lag if D_e replaced D_t: {lag_clean / factor:.0f} s")
print("NEGLECTED EFFECTS")
for layers, value in layered.items():
    print(f"{layers} crystal layers in film: D_e/D = {value:.4f}, "
          f"change {100 * (value / factor - 1):+.2f} %")
print(f"3-layer film, voxel f = {fraction_three:.3f}: "
      f"lag / predicted lag = {lag_ratio_three:.4f}")
print(f"crystal permeability ratio {leak_ratio:.1f}: D_e/D = {leaky:.4f}")
print(f"interface shell thickness: {shell:.1f} nm")
print(f"q = a^3/b^3 of coated crystal: {q:.4f}")
print(f"break-even interface D_i/D: {break_even:.3f}")
print(f"D_i/D = {fast:.0f}: coated-crystal D_p/D = {coated_ratio:.3f}")
print(f"coated volume fraction: {coated_fraction:.4f}")
print(f"D_i/D = {fast:.0f}: film D_e/D = {coated:.3f} "
      f"(uniform-sphere array {coated_cell:.3f})")
print(f"kT at anneal: {1000 * kT:.2f} meV")
print(f"activation-energy drop that cancels benefit: "
      f"{1000 * energy_shift:.1f} meV")
print(f"assumed activation energy: {activation:.1f} eV")
print(f"equivalent anneal temperature drop: {temperature - cooler:.1f} K")
print("tests ok")
```

It prints:

```
TESTS
bare sphere dipole / a^3 (radial equation): 0.500000
dilute slope (1 - D_e/D)/f at f = 0.001: 1.4992
f = 0.02: D_e/D cubic array 0.97030, formula 0.97030
f = 0.05: D_e/D cubic array 0.92683, formula 0.92683
f = 0.10: D_e/D cubic array 0.85711, formula 0.85714
f = 0.30: D_e/D cubic array 0.60567, formula 0.60870
8-layer film, voxel f = 0.324: lag / predicted lag = 0.9957
EXAMPLE INPUTS (rough)
matrix D: 1.0e-16 cm^2/s
film thickness: 10.0 nm
matrix concentration at inlet: 1.0e+20 cm^-3
crystal diameter: 2.0 nm
crystal volume fraction f: 0.10
anneal temperature: 873.15 K
EXAMPLE RESULTS
cubic-cell crystal spacing: 3.47 nm
flux factor D_e/D: 0.8571
transient factor D_t/D: 0.9524
D_e: 8.571e-17 cm^2/s
D_t: 9.524e-17 cm^2/s
steady flux, no crystals: 1.000e+10 cm^-2 s^-1
steady flux, with crystals: 8.571e+09 cm^-2 s^-1
time lag, no crystals: 1667 s
time lag, with crystals: 1750 s
wrong lag if D_e replaced D_t: 1944 s
NEGLECTED EFFECTS
2 crystal layers in film: D_e/D = 0.8443, change -1.50 %
3 crystal layers in film: D_e/D = 0.8584, change +0.15 %
4 crystal layers in film: D_e/D = 0.8697, change +1.46 %
3-layer film, voxel f = 0.100: lag / predicted lag = 0.9883
crystal permeability ratio 0.1: D_e/D = 0.8767
interface shell thickness: 0.3 nm
q = a^3/b^3 of coated crystal: 0.4552
break-even interface D_i/D: 2.253
D_i/D = 10: coated-crystal D_p/D = 4.438
coated volume fraction: 0.2197
D_i/D = 10: film D_e/D = 1.399 (uniform-sphere array 1.400)
kT at anneal: 75.24 meV
activation-energy drop that cancels benefit: 11.6 meV
assumed activation energy: 2.0 eV
equivalent anneal temperature drop: 5.0 K
tests ok
```
